# Why Planar Confinement Quadruples Hydrogenic Binding, and When It Fails: a program that tests the result

```python
"""Result under test: for H = -T*Laplacian - C/r the lowest energy is
-4R/(D-1)^2 in D = 2 or 3 dimensions, so the planar binding is 4R against R.
T = hbar^2/(2 mu), C = e^2/(4 pi eps0 k), a = 2T/C, R = C^2/(4T);
mu = reduced mass, k = relative permittivity, r = pair separation.
Energies in eV and lengths in nm unless a comment says otherwise.
Deviations from 1/r are averages of 1/sqrt(r^2+u^2) over offsets u."""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar
from scipy.sparse import diags
from scipy.sparse.linalg import eigsh
from scipy.special import struve, y0


def pair_parameters(mass_ratio, permittivity):
    kinetic = sc.hbar**2 / (2 * mass_ratio * sc.m_e) / sc.e * 1e18
    coupling = sc.e / (4 * np.pi * sc.epsilon_0 * permittivity) * 1e9
    return kinetic, coupling


def s_states(dim, kinetic, potential, length, energy_unit, count=1):
    """Linear finite elements for spherically symmetric states.
    Returns levels, mean radius and mean kinetic energy of the lowest."""
    n = 3000
    edges = 30 * length * np.linspace(0, 1, n + 1)**3
    h = np.diff(edges)
    g, w = np.polynomial.legendre.leggauss(5)
    t, w = (g + 1) / 2, w / 2
    r = edges[:-1, None] + h[:, None] * t
    measure = r**(dim - 1) * h[:, None] * w
    v = potential(r)

    def matrix(q):
        diagonal = np.zeros(n + 1)
        diagonal[:-1] += (q * (1 - t)**2).sum(axis=1)
        diagonal[1:] += (q * t**2).sum(axis=1)
        off = (q * t * (1 - t)).sum(axis=1)
        return diags([off[:-1], diagonal[:-1], off[:-1]], [-1, 0, 1],
                     format="csc")

    stiff = kinetic * measure.sum(axis=1) / h**2
    kd = np.zeros(n + 1)
    kd[:-1] += stiff
    kd[1:] += stiff
    kin = diags([-stiff[:-1], kd[:-1], -stiff[:-1]], [-1, 0, 1],
                format="csc")
    overlap = matrix(measure)
    levels, vectors = eigsh(kin + matrix(measure * v), k=count, M=overlap,
                            sigma=-5 * energy_unit, which="LM",
                            v0=np.ones(n))
    order = np.argsort(levels)
    levels, psi = levels[order], vectors[:, order[0]]
    norm = psi @ (overlap @ psi)
    radius = psi @ (matrix(measure * r) @ psi) / norm
    return levels, radius, psi @ (kin @ psi) / norm


GS, WS = np.polynomial.legendre.leggauss(80)
GS, WS = (GS + 1) / 2, WS / 2


def mean_inverse(r, density, u_max):
    """Average of 1/sqrt(r^2+u^2), by the substitution u = r sinh(s)."""
    r = np.asarray(r, dtype=float)[..., None]
    s_max = np.arcsinh(u_max / r)
    return (density(r * np.sinh(s_max * GS)) * WS * s_max).sum(axis=-1)


def sheet_potential(coupling, lam):
    return lambda r: -coupling * mean_inverse(
        r, lambda u: np.exp(-u / lam) / lam, 40 * lam)


def offset_density(thickness):
    """Density of |z1-z2| when both particles have a cos^2 profile."""
    d = thickness
    return lambda u: 2 / d**2 * (
        (d - u) * (1 + np.cos(2 * np.pi * u / d) / 2)
        + 3 * d / (4 * np.pi) * np.sin(2 * np.pi * u / d))


def thick_potential(coupling, thickness):
    return lambda r: -coupling * mean_inverse(
        r, offset_density(thickness), thickness)


# Lower bound identity on a complex, angle-dependent trial state (a = 1)
g, w = np.polynomial.legendre.leggauss(80)
rr, wr = (4.5 * (g + 1))[:, None], (4.5 * w)[:, None]
th, wt = (np.pi / 2 * (g + 1))[None, :], (np.pi / 2 * w)[None, :]
co, si, gauss = np.cos(th), np.sin(th), np.exp(-rr**2 / 2)
poly = 1 + 0.7 * rr * co + 0.3j * rr**2 * co**2
trial = poly * gauss
d_r = (0.7 * co + 0.6j * rr * co**2 - rr * poly) * gauss
d_t = (-0.7 * si - 0.6j * rr * co * si) * gauss
for dim in (2, 3):
    vol = wr * wt * rr**(dim - 1) * si**(dim - 2)
    b = 2 / (dim - 1)
    direct = (vol * (abs(d_r)**2 + abs(d_t)**2
                     + (b**2 - 2 / rr) * abs(trial)**2)).sum()
    square = (vol * (abs(d_r + b * trial)**2 + abs(d_t)**2)).sum()
    assert abs(direct / square - 1) < 1e-9 and direct > 0

# Explicit eigenfunctions in the plane (a = R = 1)
x = sp.symbols("x", positive=True)
for f, level in ((sp.exp(-2 * x), -4),
                 ((1 - 4 * x / 3) * sp.exp(-2 * x / 3), -sp.Rational(4, 9))):
    residual = -sp.diff(f, x, 2) - sp.diff(f, x) / x - 2 * f / x - level * f
    assert sp.simplify(residual) == 0

# Logarithmic solution at energy -9R: normalizable, kinetic energy infinite
q_log = mp.mpf(3)
a_log = mp.mpf(1) / 2 - 1 / q_log


def log_state(r):
    return mp.exp(-q_log * r) * mp.hyperu(a_log, 1, 2 * q_log * r)


r_test = mp.mpf("0.5")
log_residual = (mp.diff(log_state, r_test, 2)
                + mp.diff(log_state, r_test) / r_test
                + (2 / r_test - q_log**2) * log_state(r_test))
assert abs(log_residual) < 1e-7


def norm_part(lo, hi):
    return mp.quad(lambda y: mp.exp(2 * y) * log_state(mp.exp(y))**2,
                   [mp.log(lo), mp.log(hi)])


def kinetic_part(lo, hi):
    return mp.quad(lambda y: mp.exp(2 * y)
                   * mp.diff(log_state, mp.exp(y))**2,
                   [mp.log(lo), mp.log(hi)], maxdegree=4)


log_norm = norm_part(1e-3, 10)
assert norm_part(1e-6, 1e-3) / log_norm < 1e-3
decade_gain = kinetic_part(1e-5, 1e-4)
assert abs(decade_gain / (mp.log(10) / mp.gamma(a_log)**2) - 1) < 0.01

# Ideal levels for two different pairs, against the Rydberg constant
rydberg = sc.value("Rydberg constant times hc in eV")
ideal = {}
for mass, perm in ((0.1, 10.0), (0.25, 4.5)):
    T, C = pair_parameters(mass, perm)
    a, R = 2 * T / C, rydberg * mass / perm**2
    assert abs(C**2 / (4 * T) / R - 1) < 1e-7
    for dim in (2, 3):
        ideal[dim] = s_states(dim, T, lambda r: -C / r, a, R, 2)
        levels, radius, kin_mean = ideal[dim]
        # tolerance set by the finite-element mesh
        assert abs(-levels[0] / (4 * R / (dim - 1)**2) - 1) < 1e-4
        assert abs(radius / (a * {2: 0.5, 3: 1.5}[dim]) - 1) < 1e-3
        assert abs(kin_mean / -levels[0] - 1) < 1e-3
        inverse_mean = (kin_mean - levels[0]) / C
        assert abs(inverse_mean * a / {2: 4, 3: 1}[dim] - 1) < 1e-3
    assert abs(-ideal[2][0][1] / (4 * R / 9) - 1) < 1e-4
    assert abs(-ideal[3][0][1] / (R / 4) - 1) < 1e-4

# Rough inputs for the example
r0, thickness, gap, temperature = 4.0, 0.6, 2.0, 300.0
lam = r0 / perm
E2, E3 = -ideal[2][0][0], -ideal[3][0][0]

# Sheet electrostatics: thin polarizable slab solved on a grid across it
step, q_sheet, k_sheet, r0_sheet = 0.001, 1.0, 2.0, 3.0
z = np.arange(-10000, 10001) * step
inside = abs(z) < 10.5 * step
width = inside.sum() * step
eps_plane = k_sheet + inside * 2 * r0_sheet / width
bands = np.zeros((3, z.size))
bands[0, 1:] = bands[2, :-1] = -k_sheet / step**2
bands[1] = 2 * k_sheet / step**2 + eps_plane * q_sheet**2
phi = solve_banded((1, 1), bands, inside / width)
sheet_formula = 1 / (2 * q_sheet * (k_sheet + r0_sheet * q_sheet))
# the slab has finite thickness, hence one percent
assert abs(phi[inside].mean() / sheet_formula - 1) < 0.01

# Real-space sheet potential: oscillating integral and special functions
V_sheet = sheet_potential(C, lam)
for r in (0.01, 0.3, 3.0):
    special = np.pi / (2 * lam) * (struve(0, r / lam) - y0(r / lam))
    assert abs(-V_sheet(r) / C / special - 1) < 1e-6
fourier = mp.quadosc(lambda q: mp.besselj(0, q) / (1 + lam * q),
                     [0, mp.inf], omega=1)
assert abs(-V_sheet(1.0) / C / float(fourier) - 1) < 1e-5

# Thickness average: direct double sum over both particle positions
V_thick = thick_potential(C, thickness)
zz, wz = thickness / 2 * g, thickness / 2 * w
profile = 2 / thickness * np.cos(np.pi * zz / thickness)**2 * wz
double_sum = (np.outer(profile, profile)
              / np.sqrt(0.25 + (zz[:, None] - zz)**2)).sum()
assert abs(-V_thick(0.5) / C / double_sum - 1) < 1e-8

# Small-offset law: binding loss = 32 R <u>/a, for both distributions
unit_offset = quad(lambda u: u * offset_density(1.0)(u), 0, 1)[0]
small = 1e-4 * a
loss_ratios = []
for V in (sheet_potential(C, small), thick_potential(C, small / unit_offset)):
    loss = E2 + s_states(2, T, V, a, R)[0][0]
    loss_ratios.append(loss / (32 * R * small / a))
    # next order in offset and the mesh together stay within five percent
    assert abs(loss_ratios[-1] - 1) < 0.05

# Binding with each neglected effect, checked by exponential trial states
lag_x, lag_w = np.polynomial.laguerre.laggauss(60)


def trial_binding(V):
    def energy(b):
        return T * b**2 + (lag_w * lag_x * V(lag_x / (2 * b))).sum()
    return -minimize_scalar(energy, bounds=(0.1 / a, 4 / a),
                            method="bounded").fun


results = {}
for name, V in (("sheet", V_sheet), ("thick", V_thick)):
    levels, radius, kin_mean = s_states(2, T, V, a, R)
    results[name] = (-levels[0], radius, kin_mean)
    # Laguerre quadrature of a logarithm allows a small excess
    assert 0.9 < trial_binding(V) / -levels[0] < 1.001
    assert 0 < -levels[0] < E2
ES, radius_S, kin_S = results["sheet"]
ET = results["thick"][0]

scan = []
for fraction in (0.001, 0.01, 0.1, 1.0):
    level = s_states(2, T, sheet_potential(C, fraction * a), a, R)[0][0]
    scan.append((fraction, -level / E3))
assert all(p[1] > n[1] for p, n in zip(scan, scan[1:]))

perm_scan = []
for other in (4.0, 5.0):
    T_o, C_o = pair_parameters(mass, other)
    a_o, R_o = 2 * T_o / C_o, C_o**2 / (4 * T_o)
    level = s_states(2, T_o, sheet_potential(C_o, r0 / other), a_o, R_o)[0][0]
    perm_scan.append((other, 4 * R_o, -level))

# In-plane field: 1 V/nm = 10 MV/cm
grid = np.linspace(0.005, 150, 20001)
field = 0.1
field_data = {}
for name, V, binding in (("ideal", lambda r: -C / r, E2),
                         ("sheet", V_sheet, ES)):
    values = V(grid)
    saddle = 10 * ((values + binding) / grid).max()
    barrier = np.clip(values + binding - field / 10 * grid, 0, None)
    exponent = 2 * np.sqrt(barrier / T).sum() * (grid[1] - grid[0])
    triangle = 4 / 3 * binding**1.5 / (field / 10 * np.sqrt(T))
    assert 0 < exponent < triangle
    field_data[name] = (saddle, exponent)
assert abs(field_data["ideal"][0] / (10 * E2**2 / (4 * C)) - 1) < 1e-3

thermal = sc.k * temperature / sc.e
print(f"Input reduced mass: {mass:.2f} electron masses")
print(f"Input relative permittivity k: {perm:.1f}")
print(f"Input sheet screening length r0: {r0:.1f} nm")
print(f"Input layer thickness: {thickness:.1f} nm")
print(f"Input rough band gap: {gap:.1f} eV")
print(f"Kinetic constant T: {T:.5f} eV nm^2")
print(f"Coulomb constant C: {C:.5f} eV nm")
print(f"Length a: {a:.4f} nm")
print(f"Energy R from the formula: {R:.5f} eV")
print(f"3D binding, finite elements: {E3:.5f} eV")
print(f"2D binding, finite elements: {E2:.5f} eV")
print(f"2D binding from 4R: {4 * R:.5f} eV = {4000 * R:.2f} meV")
print(f"Ground-state ratio 2D/3D: {E2 / E3:.5f}")
print(f"Second s level binding, 2D: {-ideal[2][0][1]:.5f} eV")
print(f"Second s level binding, 3D: {-ideal[3][0][1]:.5f} eV")
print(f"Second s level ratio: {ideal[2][0][1] / ideal[3][0][1]:.4f}")
print(f"Mean radius, 2D: {ideal[2][1]:.4f} nm")
print(f"Mean radius, 3D: {ideal[3][1]:.4f} nm")
print(f"Mean kinetic energy, 2D: {ideal[2][2]:.4f} eV")
print(f"Log state, norm integral (a=1): {float(log_norm):.5f}")
print(f"Log state, kinetic gain per decade (a=1): {float(decade_gain):.5f}")
print(f"Small-offset loss / law, sheet: {loss_ratios[0]:.4f}")
print(f"Small-offset loss / law, thickness: {loss_ratios[1]:.4f}")
print(f"Mean offset / thickness, cos^2 profile: {unit_offset:.4f}")
for fraction, ratio in scan:
    print(f"Ratio to 3D at lambda/a = {fraction:g}: {ratio:.4f}")
print(f"Example lambda = r0/k: {lam:.4f} nm, lambda/a = {lam / a:.4f}")
print(f"Binding with sheet screening: {ES:.4f} eV")
print(f"Its ratio to 3D binding: {ES / E3:.4f}")
print(f"Its mean radius: {radius_S:.4f} nm")
print(f"Binding with thickness only: {ET:.4f} eV")
print(f"Its ratio to 3D binding: {ET / E3:.4f}")
for other, pure, screened in perm_scan:
    print(f"k = {other:.1f}: ideal {pure:.4f} eV, sheet {screened:.4f} eV")
print(f"Kinetic energy / gap, ideal: {ideal[2][2] / gap:.3f}")
print(f"Kinetic energy / gap, sheet: {kin_S / gap:.3f}")
print(f"Thermal energy at {temperature:.0f} K: {thermal:.5f} eV")
print(f"Binding / thermal energy, ideal: {E2 / thermal:.2f}")
print(f"Binding / thermal energy, sheet: {ES / thermal:.2f}")
for name, (saddle, exponent) in field_data.items():
    print(f"Saddle field, {name}: {saddle:.3f} MV/cm")
    print(f"Tunnel exponent at {field:.1f} MV/cm, {name}: {exponent:.1f}")
print(f"Pair density 1/(pi <r>^2), sheet: "
      f"{1e14 / (np.pi * radius_S**2):.2e} cm^-2")
print("no test failed")
```

Output:

```
Input reduced mass: 0.25 electron masses
Input relative permittivity k: 4.5
Input sheet screening length r0: 4.0 nm
Input layer thickness: 0.6 nm
Input rough band gap: 2.0 eV
Kinetic constant T: 0.15240 eV nm^2
Coulomb constant C: 0.31999 eV nm
Length a: 0.9525 nm
Energy R from the formula: 0.16797 eV
3D binding, finite elements: 0.16797 eV
2D binding, finite elements: 0.67189 eV
2D binding from 4R: 0.67189 eV = 671.89 meV
Ground-state ratio 2D/3D: 4.00000
Second s level binding, 2D: 0.07465 eV
Second s level binding, 3D: 0.04199 eV
Second s level ratio: 1.7778
Mean radius, 2D: 0.4763 nm
Mean radius, 3D: 1.4288 nm
Mean kinetic energy, 2D: 0.6719 eV
Log state, norm integral (a=1): 0.02410
Log state, kinetic gain per decade (a=1): 0.07448
Small-offset loss / law, sheet: 0.9952
Small-offset loss / law, thickness: 0.9957
Mean offset / thickness, cos^2 profile: 0.2067
Ratio to 3D at lambda/a = 0.001: 3.9691
Ratio to 3D at lambda/a = 0.01: 3.7404
Ratio to 3D at lambda/a = 0.1: 2.6960
Ratio to 3D at lambda/a = 1: 1.0991
Example lambda = r0/k: 0.8889 nm, lambda/a = 0.9332
Binding with sheet screening: 0.1913 eV
Its ratio to 3D binding: 1.1390
Its mean radius: 1.1720 nm
Binding with thickness only: 0.4127 eV
Its ratio to 3D binding: 2.4568
k = 4.0: ideal 0.8504 eV, sheet 0.2140 eV
k = 5.0: ideal 0.5442 eV, sheet 0.1722 eV
Kinetic energy / gap, ideal: 0.336
Kinetic energy / gap, sheet: 0.047
Thermal energy at 300 K: 0.02585 eV
Binding / thermal energy, ideal: 25.99
Binding / thermal energy, sheet: 7.40
Saddle field, ideal: 3.527 MV/cm
Tunnel exponent at 0.1 MV/cm, ideal: 179.4
Saddle field, sheet: 0.303 MV/cm
Tunnel exponent at 0.1 MV/cm, sheet: 17.2
Pair density 1/(pi <r>^2), sheet: 2.32e+13 cm^-2
no test failed
```
